# Half-electron promotion between defect orbitals: the gap and its error: a numerical check

```python
# Result under test: for a promotion of a fraction lam of an electron from
# orbital i to orbital a, with E(lam) the self-consistent energy,
#   E(1) - E(0) = gap(1/2) + integral of min(lam, 1-lam)^2/2 * E'''(lam),
# where gap = eps_a - eps_i = dE/dlam.  For a small promoted fraction s about
# lam = 1/2 the leading error is s^3 E'''(1/2)/24; at s = 1 this single-point
# estimate is good if E''' varies slowly, but is not guaranteed otherwise.
# Example: neutral oxygen vacancy in MgO, i = a1g and a = t1u(z), spin up.
# Six Mg ions have core potentials; all other ions are classical charges.
# Atomic units inside; eV and angstrom in the output.
import os
for variable in ('OMP_NUM_THREADS', 'OPENBLAS_NUM_THREADS', 'MKL_NUM_THREADS'):
    os.environ[variable] = '1'          # must precede the numerical imports
from types import SimpleNamespace
import numpy as np
import mpmath as mp
from scipy import constants as const
from pyscf import gto, scf, dft, ao2mo, df

HARTREE = const.physical_constants['Hartree energy in eV'][0]
BOHR = const.physical_constants['Bohr radius'][0] * 1e10
SPACING = 2.10            # rough Mg-O distance, angstrom
CATION_RADIUS = 0.7       # rough Mg ion radius, angstrom
OXIDE_POLARIZABILITY = 1.7  # rough, cubic angstrom
PHONON = 0.05             # rough phonon energy, eV
TEMPERATURE = 300.0       # K
MG_MASS = 24.3            # atomic mass units
GRID_STEP = 0.6           # bohr
FUNCTIONALS = {           # semilocal part, type, fraction of exact exchange
    'LDA': ('lda,vwn', 'LDA', 0.0),
    'PBE': ('pbe,pbe', 'GGA', 0.0),
    'PBE0': ('0.75*pbe,pbe', 'GGA', 0.25),
    'HF': (None, None, 1.0)}
numint = dft.numint.NumInt()


def lattice(n=4):
    """Rock-salt cube centred on an oxygen site, with fractional surface charges."""
    k = np.arange(-n, n + 1)
    sites = np.array(np.meshgrid(k, k, k, indexing='ij')).reshape(3, -1).T
    weight = np.prod(np.where(abs(sites) == n, 0.5, 1.0), axis=1)
    charge = np.where(sites.sum(axis=1) % 2 == 0, -2.0, 2.0) * weight
    return sites, charge, (sites**2).sum(axis=1)


def symmetry_operations(mol):
    """Mirrors in x, y, z and the exchange of x and y, as matrices on the basis."""
    labels = mol.ao_labels(fmt=None)
    index = {(q[0], q[2], q[3]): k for k, q in enumerate(labels)}
    pos = mol.atom_coords()
    overlap = mol.intor('int1e_ovlp')
    swapped = {'x': 'y', 'y': 'x', 'xz': 'yz', 'yz': 'xz'}
    result = []
    for kind in ('x', 'y', 'z', 'swap'):
        if kind == 'swap':
            image = pos[:, [1, 0, 2]]
        else:
            image = pos * np.where(np.array(list('xyz')) == kind, -1.0, 1.0)
        matrix = np.zeros((len(labels), len(labels)))
        for mu, (ia, _, shell, m) in enumerate(labels):
            ja = int(np.argmin(np.linalg.norm(pos - image[ia], axis=1)))
            if kind == 'swap':
                target, odd = swapped.get(m, m), m.startswith('x2')
            else:
                target, odd = m, len(m) <= 2 and kind in m
            matrix[index[(ja, shell, target)], mu] = -1 if odd else 1
        assert np.allclose(matrix.T @ overlap @ matrix, overlap, atol=1e-9)
        result.append(matrix)
    return result, overlap


def build(shift=0.0, larger_basis=False):
    """Integrals in the two symmetry blocks that hold a1g and t1u(z)."""
    d = SPACING / BOHR
    r = (SPACING + shift) / BOHR
    atoms = [['ghost', (0.0, 0.0, 0.0)]]
    for unit in np.eye(3):
        for sign in (1, -1):
            atoms.append(['Mg', tuple(float(x) for x in sign * r * unit)])
    shells = [[l, [e, 1.0]] for l in (0, 1) for e in (0.4, 0.16, 0.064)]
    shells.append([2, [0.15, 1.0]])
    if larger_basis:
        shells += [[0, [1.0, 1.0]], [1, [1.0, 1.0]], [2, [0.4, 1.0]]]
    mol = gto.M(atom=atoms, unit='Bohr', basis={'Mg': 'lanl2dz', 'ghost': shells},
                ecp={'Mg': 'lanl2dz'}, charge=10, spin=0, verbose=0)
    assert mol.nelectron == 2
    (mx, my, mz, swap), overlap = symmetry_operations(mol)
    one = np.eye(len(overlap))
    blocks = []
    for sign in (1, -1):
        proj = (one + mx) @ (one + my) @ (one + sign * mz) @ (one + swap) / 16
        w, u = np.linalg.eigh(proj)
        u = u[:, w > 0.5]
        s, v = np.linalg.eigh(u.T @ overlap @ u)
        keep = s > 1e-6
        blocks.append(u @ v[:, keep] / np.sqrt(s[keep]))
    basis = np.hstack(blocks)
    size, n_even = basis.shape[1], blocks[0].shape[1]
    parts = (slice(0, n_even), slice(n_even, size))
    mask = np.zeros((size, size))
    for part in parts:
        mask[part, part] = 1

    # Outer ions: one site per symmetry class, times the number of its images.
    sites, charge, dist2 = lattice()
    sx, sy, sz = sites.T
    unique = (dist2 > 1) & (sx >= sy) & (sy >= 0) & (sz >= 0)
    images = 2.0**np.count_nonzero(sites, axis=1) * np.where(sx != sy, 2, 1)
    assert abs((charge * images)[unique].sum() - charge[dist2 > 1].sum()) < 1e-9

    def ion_attraction(positive, exponent):
        chosen = unique & ((charge > 0) == positive)
        probe = gto.fakemol_for_charges(sites[chosen] * d, exponent)
        ints = df.incore.aux_e2(mol, probe, intor='int3c2e', aosym='s1')
        return basis.T @ (ints @ (charge * images)[chosen]) @ basis * mask

    inner = basis.T @ scf.hf.get_hcore(mol) @ basis * mask
    inner = inner - ion_attraction(False, 1e16)
    eri = ao2mo.incore.full(mol.intor('int2e', aosym='s8'), basis)
    eri = ao2mo.restore(1, eri, size)
    # One sixteenth of space suffices: x >= y, and all coordinates positive.
    k = np.arange(25)
    cells = np.array(np.meshgrid(k, k, k, indexing='ij')).reshape(3, -1).T
    cells = cells[cells[:, 0] >= cells[:, 1]]
    points = (cells + 0.5) * GRID_STEP
    near = np.linalg.norm(points, axis=1) < 15.0
    cells, points = cells[near], np.ascontiguousarray(points[near])
    weight = GRID_STEP**3 * np.where(cells[:, 0] == cells[:, 1], 8.0, 16.0)
    phi = np.array([a @ basis for a in mol.eval_gto('GTOval_sph_deriv1', points)])
    return SimpleNamespace(
        h=inner - ion_attraction(True, 1e16),
        h_soft=inner - ion_attraction(True, (BOHR / CATION_RADIUS)**2),
        size=size, parts=parts, mask=mask,
        coulomb=eri.reshape(size**2, size**2),
        exchange=eri.transpose(0, 2, 1, 3).reshape(size**2, size**2),
        phi=phi, points=points, weight=weight, d=d)


def density(system, dm, gradient=False):
    half = system.phi[0] @ dm
    rho = np.einsum('gi,gi->g', half, system.phi[0])
    if not gradient:
        return rho
    grad = [2 * np.einsum('gi,gi->g', half, system.phi[k]) for k in (1, 2, 3)]
    return np.array([rho] + grad)


def energy_and_fock(system, dm, functional):
    code, kind, exact = FUNCTIONALS[functional]
    n = system.size
    total = dm[0] + dm[1]
    hartree = (system.coulomb @ total.ravel()).reshape(n, n)
    energy = np.sum((system.h + hartree / 2) * total)
    fock = np.array([system.h + hartree] * 2)
    if exact:
        for s in (0, 1):
            k = (system.exchange @ dm[s].ravel()).reshape(n, n)
            energy -= exact * np.sum(k * dm[s]) / 2
            fock[s] -= exact * k
    if code:
        gga = kind == 'GGA'
        rho = np.array([density(system, dm[s], gga) for s in (0, 1)])
        exc, vxc = numint.eval_xc_eff(code, rho, deriv=1, xctype=kind)[:2]
        number = rho[:, 0].sum(axis=0) if gga else rho.sum(axis=0)
        energy += np.sum(system.weight * exc * number)
        vxc = np.asarray(vxc).reshape(2, -1, len(number)) * system.weight
        for s in (0, 1):
            work = 0.5 * vxc[s, 0][:, None] * system.phi[0]
            for k in range(1, vxc.shape[1]):
                work += vxc[s, k][:, None] * system.phi[k]
            v = system.phi[0].T @ work
            fock[s] += (v + v.T) * system.mask
    return energy, fock


def lowest_orbitals(system, fock):
    levels = np.zeros((2, 2))
    orbitals = np.zeros((2, 2, system.size))
    for s in (0, 1):
        for b, part in enumerate(system.parts):
            e, c = np.linalg.eigh(fock[s][part, part])
            levels[s, b] = e[0]
            orbitals[s, b, part] = c[:, 0]
    return levels, orbitals


def solve(system, occupation, functional='LDA', fock=None):
    """Self-consistency at fixed occupations [spin][a1g, t1u]."""
    occupation = np.array(occupation, float)
    # Gradient functionals are noisier where the density is very small.
    tolerance = 1e-7 if FUNCTIONALS[functional][1] == 'GGA' else 1e-8
    if fock is None:
        fock = np.array([system.h] * 2)
    history = []
    for _ in range(150):
        orbitals = lowest_orbitals(system, fock)[1]
        dm = np.einsum('sb,sbi,sbj->sij', occupation, orbitals, orbitals)
        energy, new = energy_and_fock(system, dm, functional)
        error = new @ dm - dm @ new
        if abs(error).max() < tolerance:
            levels, orbitals = lowest_orbitals(system, new)
            return SimpleNamespace(energy=energy * HARTREE, fock=new, dm=dm,
                                   levels=levels * HARTREE, orbitals=orbitals,
                                   gap=(levels[0, 1] - levels[0, 0]) * HARTREE)
        history = (history + [(new, error)])[-7:]
        fock = new.copy()
        if len(history) > 1:
            slopes = np.array([(e - error).ravel() for _, e in history[:-1]]).T
            mix = np.linalg.lstsq(slopes, -error.ravel(), rcond=None)[0]
            for c, (f, _) in zip(mix, history[:-1]):
                fock += c * (f - new)
    raise AssertionError('self-consistency not reached')


def promote(system, lam, functional='LDA', fock=None):
    return solve(system, [[1 - lam, lam], [1, 0]], functional, fock)


def excitation(system, functional='LDA'):
    """Both end states are continued from the half-promoted state."""
    seed = promote(system, 0.0, functional)
    middle = promote(system, 0.5, functional, seed.fock)
    ground = promote(system, 0.0, functional, middle.fock)
    excited = promote(system, 1.0, functional, middle.fock)
    return ground, middle, excited


def second_difference(g, h):
    return (-g[0] + 16 * g[1] - 30 * g[2] + 16 * g[3] - g[4]) / (12 * h**2)


# Lattice sum against a rapidly convergent series for the Madelung constant.
sites, charge, dist2 = lattice()
away = dist2 > 0
madelung = np.sum(charge[away] / np.sqrt(dist2[away])) / 2
odd = np.arange(1, 20, 2)
series = 12 * np.pi * np.sum(
    1 / np.cosh(np.pi / 2 * np.sqrt(odd[:, None]**2 + odd[None, :]**2))**2)
assert abs(madelung - series) < 2e-3

# Main calculation: total-energy difference and half-promotion gap.
defect = build()
ground, middle, excited = excitation(defect)
delta_scf = excited.energy - ground.energy
midpoint_error = delta_scf - middle.gap
for state in (ground, middle, excited):
    electrons = np.sum(defect.weight * density(defect, state.dm.sum(axis=0)))
    assert abs(electrons - 2) < 1e-3

# Derivatives at half promotion, from gaps and separately from energies.
step = 0.05
scan = [middle if k == 0 else promote(defect, 0.5 + k * step, 'LDA', middle.fock)
        for k in (-2, -1, 0, 1, 2)]
e = [s.energy for s in scan]
g = [s.gap for s in scan]
slope = (e[0] - 8 * e[1] + 8 * e[3] - e[4]) / (12 * step)
assert abs(slope - middle.gap) < 2e-4
second = (g[0] - 8 * g[1] + 8 * g[3] - g[4]) / (12 * step)
third = second_difference(g, step)
fifth = (g[0] - 4 * g[1] + 6 * g[2] - 4 * g[3] + g[4]) / step**4
third_energy = (e[4] - 2 * e[3] + 2 * e[1] - e[0]) / (2 * step**3)
third_energy -= step**2 * fifth / 4     # known truncation term of this formula
assert abs(third_energy - third) < 0.01

# Integrals over the promotion: the gap itself, and the kernel-weighted E'''.
# Nodes are dense near both ends, where local exchange varies fastest.
integral = 0.0
kernel_parts = [0.0, 0.0]               # positive and negative contributions
profile = []
x, w = np.polynomial.legendre.leggauss(6)
for upper in (False, True):
    start = middle.fock
    for v, wv in zip((1 + x[::-1]) / 2, w[::-1] / 2):
        depth = v**2 / 2                # distance from the nearer endpoint
        lam = 1 - depth if upper else depth
        h = 0.05 * depth
        centre = promote(defect, lam, 'LDA', start)
        start = centre.fock
        below, above = [promote(defect, lam + s * h, 'LDA', start).gap
                        for s in (-1, 1)]
        local_third = (below - 2 * centre.gap + above) / h**2
        integral += wv * v * centre.gap
        part = wv * v * depth**2 / 2 * local_third
        kernel_parts[int(part < 0)] += part
        profile.append((lam, local_third))
kernel_error = sum(kernel_parts)
assert abs(integral - delta_scf) < 1e-3      # quadrature error near the ends
assert abs(kernel_error - midpoint_error) < 1e-3  # the same, and differences

# The single-point estimate must be closer for a small promoted fraction.
fraction = 4 * step
partial_error = e[4] - e[0] - fraction * middle.gap
partial_average = 24 * partial_error / fraction**3
full_average = 24 * midpoint_error
assert abs(partial_average - third) < abs(full_average - third)


# Frozen orbitals: only the semilocal functional has a third derivative.
def frozen(lam, functional):
    orb = middle.orbitals
    dm = np.einsum('sb,sbi,sbj->sij', np.array([[1 - lam, lam], [1, 0]]), orb, orb)
    energy, fock = energy_and_fock(defect, dm, functional)
    a1g, t1u = orb[0]
    return energy * HARTREE, (t1u @ fock[0] @ t1u - a1g @ fock[0] @ a1g) * HARTREE


def frozen_error(functional):
    return (frozen(1.0, functional)[0] - frozen(0.0, functional)[0]
            - frozen(0.5, functional)[1])


frozen_lda, frozen_hf = frozen_error('LDA'), frozen_error('HF')
assert abs(frozen_hf) < 1e-7
frozen_third = second_difference(
    [frozen(0.5 + k * step, 'LDA')[1] for k in (-2, -1, 0, 1, 2)], step)
rho_half = np.array([density(defect, middle.dm[s]) for s in (0, 1)])
shape_i, shape_a = [(defect.phi[0] @ c)**2 for c in middle.orbitals[0]]
kernel3 = numint.eval_xc_eff('lda,vwn', rho_half, deriv=3, xctype='LDA')[3]
kernel_third = HARTREE * np.sum(
    defect.weight * kernel3[0, 0, 0, 0, 0, 0] * (shape_a - shape_i)**3)
assert abs(kernel_third - frozen_third) < 0.01 * abs(frozen_third) + 2e-3

# Kernel remainder on a function with the endpoint singularity u^(11/6), u = 1-lam.
p = mp.mpf(11) / 6
left = -1 + p * mp.mpf('0.5')**(p - 1)
right = mp.quad(lambda u: min(u, 1 - u)**2 / 2
                * (-p * (p - 1) * (p - 2)) * u**(p - 3), [0, 0.5, 1])
assert abs(left - right) < 1e-8


# Exchange curvature near a nodal plane must grow as u^(-1/6).
def node_curvature(u):
    cuts = [mp.mpf(0)]
    z = mp.sqrt(u)
    while z < 1:
        cuts.append(z)
        z *= 10
    return mp.quad(lambda y: mp.mpf(4) / 9 * (u + (1 - u) * y**2)**(-mp.mpf(2) / 3)
                   * (1 - y**2)**2, cuts + [mp.mpf(1)])


c0, c1, c2 = [node_curvature(mp.mpf('1e-6') / 64**k) for k in (0, 1, 2)]
node_exponent = -float(mp.log((c2 - c1) / (c1 - c0)) / mp.log(64))
assert abs(node_exponent + 1 / 6) < 1e-3

# Sizes of effects outside the main model.
others = {}
for name in ('PBE', 'PBE0', 'HF'):
    a, b, c = excitation(defect, name)
    others[name] = (c.energy - a.energy, b.gap)
hf_third = second_difference(           # b is now the half-promoted HF state
    [promote(defect, 0.5 + k * step, 'HF', b.fock).gap for k in (-2, -1, 0, 1, 2)],
    step)
triplet = solve(defect, [[1, 1], [0, 0]], 'LDA', excited.fock).energy - ground.energy
singlet = 2 * delta_scf - triplet
a, b, c = excitation(build(larger_basis=True))
basis_shift = c.energy - a.energy - delta_scf
basis_error = c.energy - a.energy - b.gap
softened = SimpleNamespace(**vars(defect))
softened.h = defect.h_soft
a, b, c = excitation(softened)
cation_shift = c.energy - a.energy - delta_scf


def oxide_field_squared(dm):
    """Summed squared field at 12 oxide sites, relative to the perfect ion array."""
    rho = density(defect, dm.sum(axis=0)) * defect.weight / 16
    result = 0.0
    for count, site in ((4, (1, 1, 0)), (8, (1, 0, 1))):
        target = defect.d * np.array(site, float)
        field = -2 * target / np.linalg.norm(target)**3
        for order in ([0, 1, 2], [1, 0, 2]):
            for signs in np.array(np.meshgrid(*[[1, -1]] * 3)).reshape(3, -1).T:
                offset = target - defect.points[:, order] * signs
                field += (rho / np.linalg.norm(offset, axis=1)**3) @ offset
        result += count * field @ field
    return result


polarization_shift = -0.5 * OXIDE_POLARIZABILITY / BOHR**3 * HARTREE * (
    oxide_field_squared(excited.dm) - oxide_field_squared(ground.dm))
move = 0.05
breathing = (promote(build(shift=move), 0.5).gap - middle.gap) / move
quantum = PHONON * const.e
variance = const.hbar**2 / (2 * MG_MASS * const.atomic_mass * quantum)
variance /= np.tanh(quantum / (2 * const.k * TEMPERATURE))
amplitude = np.sqrt(variance / 6) * 1e10
width = 2 * np.sqrt(2 * np.log(2)) * abs(breathing) * amplitude

inside = defect.weight * (np.linalg.norm(defect.points, axis=1) < defect.d)
print(f'Mg-O distance (rough input): {SPACING:.2f} angstrom')
print(f'Madelung constant, finite array: {madelung:.5f}; series: {series:.5f}')
print(f'basis functions in a1g block, t1u block: {defect.parts[0].stop}, '
      f'{defect.size - defect.parts[0].stop}')
print(f'a1g weight within Mg-O distance: {inside @ shape_i:.3f}')
print(f't1u weight within Mg-O distance: {inside @ shape_a:.3f}')
for lam, state in ((0.0, ground), (0.5, middle), (1.0, excited)):
    print(f'lam={lam:.1f}: eps_a1g={state.levels[0, 0]:.4f} eV, '
          f'eps_t1u={state.levels[0, 1]:.4f} eV, gap={state.gap:.4f} eV')
print(f'delta-SCF energy, LDA: {delta_scf:.5f} eV = {delta_scf / HARTREE:.6f} hartree')
print(f'half-promotion gap, LDA: {middle.gap:.5f} eV')
print(f'midpoint error (delta-SCF minus gap): {midpoint_error:.5f} eV')
print(f'ground-state gap error (delta-SCF minus gap): {delta_scf - ground.gap:.5f} eV')
print(f'dE/dlam at 1/2 from energies: {slope:.5f} eV')
print(f'gap integrated over lam: {integral:.5f} eV')
print(f'kernel integral of third derivative: {kernel_error:.5f} eV')
print(f'its positive part: {kernel_parts[0]:.5f} eV; '
      f'negative part: {kernel_parts[1]:.5f} eV')
for lam, value in sorted(profile)[3:9]:
    print(f'third derivative at lam={lam:.3f}: {value:.3f} eV')
print(f'second derivative at 1/2: {second:.4f} eV')
print(f'third derivative at 1/2, from gaps: {third:.4f} eV')
print(f'third derivative at 1/2, from energies: {third_energy:.4f} eV')
print(f'kernel average of third derivative, full promotion: {full_average:.4f} eV')
print(f'same average for promoted fraction {fraction:.1f}: {partial_average:.4f} eV')
print(f'single-point estimate, third derivative /24: {third / 24:.5f} eV')
print(f'that estimate divided by midpoint error: {third / 24 / midpoint_error:.3f}')
print(f'fifth derivative at 1/2: {fifth:.2f} eV; term /1920: {fifth / 1920:.5f} eV')
print(f'frozen-orbital midpoint error, LDA: {frozen_lda:.5f} eV')
print(f'frozen-orbital midpoint error, HF: {abs(frozen_hf):.1e} eV (magnitude)')
print(f'frozen third derivative, differences: {frozen_third:.4f} eV')
print(f'frozen third derivative, xc kernel: {kernel_third:.4f} eV')
print(f'exponent of E\'\' at a nodal plane: {node_exponent:.4f}')
for name, (energy, gap) in others.items():
    print(f'{name}: delta-SCF={energy:.4f} eV, half gap={gap:.4f} eV, '
          f'error={energy - gap:.5f} eV')
print(f'HF relaxed third derivative at 1/2: {hf_third:.4f} eV; /24: {hf_third / 24:.5f} eV')
print(f'triplet energy, LDA: {triplet:.4f} eV')
print(f'spin-purified singlet energy, LDA: {singlet:.4f} eV')
print(f'singlet minus mixed-spin delta-SCF: {singlet - delta_scf:.4f} eV')
print(f'extra vacancy functions, shift of delta-SCF: {basis_shift:.4f} eV')
print(f'extra vacancy functions, midpoint error: {basis_error:.5f} eV')
print(f'cation radius (rough input): {CATION_RADIUS:.1f} angstrom')
print(f'softened outer cations, shift of delta-SCF: {cation_shift:.4f} eV')
print(f'oxide polarizability (rough input): {OXIDE_POLARIZABILITY:.1f} angstrom^3')
print(f'oxide polarization, estimated shift: {polarization_shift:.4f} eV')
print(f'gap change per outward Mg displacement: {breathing:.3f} eV/angstrom')
print(f'phonon energy (rough input): {PHONON:.3f} eV; temperature: {TEMPERATURE:.0f} K')
print(f'rms breathing displacement per Mg: {amplitude:.4f} angstrom')
print(f'vibrational full width at half maximum: {width:.3f} eV')
print('no test failed')
```

Printed output:

```
Mg-O distance (rough input): 2.10 angstrom
Madelung constant, finite array: 1.74772; series: 1.74756
basis functions in a1g block, t1u block: 12, 9
a1g weight within Mg-O distance: 0.931
t1u weight within Mg-O distance: 0.024
lam=0.0: eps_a1g=-2.6922 eV, eps_t1u=0.3428 eV, gap=3.0349 eV
lam=0.5: eps_a1g=-4.5890 eV, eps_t1u=-1.0400 eV, gap=3.5489 eV
lam=1.0: eps_a1g=-5.8529 eV, eps_t1u=-1.6415 eV, gap=4.2114 eV
delta-SCF energy, LDA: 3.56197 eV = 0.130900 hartree
half-promotion gap, LDA: 3.54892 eV
midpoint error (delta-SCF minus gap): 0.01305 eV
ground-state gap error (delta-SCF minus gap): 0.52705 eV
dE/dlam at 1/2 from energies: 3.54891 eV
gap integrated over lam: 3.56197 eV
kernel integral of third derivative: 0.01309 eV
its positive part: 0.04089 eV; negative part: -0.02780 eV
third derivative at lam=0.192: 6.139 eV
third derivative at lam=0.345: 1.787 eV
third derivative at lam=0.467: 0.192 eV
third derivative at lam=0.533: -0.484 eV
third derivative at lam=0.655: -1.489 eV
third derivative at lam=0.808: -2.289 eV
second derivative at 1/2: 2.0856 eV
third derivative at 1/2, from gaps: -0.1587 eV
third derivative at 1/2, from energies: -0.1588 eV
kernel average of third derivative, full promotion: 0.3131 eV
same average for promoted fraction 0.2: -0.1480 eV
single-point estimate, third derivative /24: -0.00661 eV
that estimate divided by midpoint error: -0.507
fifth derivative at 1/2: 21.55 eV; term /1920: 0.01123 eV
frozen-orbital midpoint error, LDA: 0.00005 eV
frozen-orbital midpoint error, HF: 1.6e-14 eV (magnitude)
frozen third derivative, differences: -0.5585 eV
frozen third derivative, xc kernel: -0.5583 eV
exponent of E'' at a nodal plane: -0.1667
PBE: delta-SCF=3.4238 eV, half gap=3.4627 eV, error=-0.03897 eV
PBE0: delta-SCF=3.5503 eV, half gap=3.5773 eV, error=-0.02697 eV
HF: delta-SCF=3.0614 eV, half gap=3.0606 eV, error=0.00082 eV
HF relaxed third derivative at 1/2: -0.0279 eV; /24: -0.00116 eV
triplet energy, LDA: 3.3806 eV
spin-purified singlet energy, LDA: 3.7434 eV
singlet minus mixed-spin delta-SCF: 0.1814 eV
extra vacancy functions, shift of delta-SCF: 0.0126 eV
extra vacancy functions, midpoint error: 0.01251 eV
cation radius (rough input): 0.7 angstrom
softened outer cations, shift of delta-SCF: 1.6211 eV
oxide polarizability (rough input): 1.7 angstrom^3
oxide polarization, estimated shift: -1.5418 eV
gap change per outward Mg displacement: -22.096 eV/angstrom
phonon energy (rough input): 0.050 eV; temperature: 300 K
rms breathing displacement per Mg: 0.0196 angstrom
vibrational full width at half maximum: 1.019 eV
no test failed
```
